# Energy levels of the sp configuration in intermediate coupling: verification in Python

```python
"""sp configuration: G^1 exchange plus zeta l.s (Hartree atomic units).
Tests: exchange = G^1/3 (quadrature vs Gaussian integrals); LS and jj J=1
matrices, levels, mixing angle, Houston's relation, g factors, both limits and
the lambda defect, against diagonalisation in the 12 Slater determinants."""
import numpy as np
import sympy as sp
from sympy.physics.quantum.cg import CG
from scipy.integrate import quad
from scipy.constants import physical_constants
from pyscf import gto

CM = physical_constants['hartree-inverse meter relationship'][0] / 100
r2 = np.sqrt(2.0)

# --- Slater integrals by radial quadrature for Gaussian s and p orbitals
a, b, RMAX = 0.5, 0.3, 14.0
def integ(f, lo, hi):
    return quad(f, lo, hi, epsabs=1e-12, epsrel=1e-11, limit=200)[0]
Ns = integ(lambda r: r**2 * np.exp(-2*a*r*r), 0, RMAX) ** -0.5
Np = integ(lambda r: r**4 * np.exp(-2*b*r*r), 0, RMAX) ** -0.5
Ps = lambda r: Ns * r * np.exp(-a*r*r)
Pp = lambda r: Np * r*r * np.exp(-b*r*r)
G1q = 2*integ(lambda r: Ps(r)*Pp(r)/r**2 *
              integ(lambda t: Ps(t)*Pp(t)*t, 0, r), 0, RMAX)
F0q = integ(lambda r: Ps(r)**2 * (integ(lambda t: Pp(t)**2, 0, r)/r +
            integ(lambda t: Pp(t)**2/t, r, RMAX)), 0, RMAX)
mol = gto.M(atom='Be 0 0 0', basis={'Be': [[0, [a, 1.0]], [1, [b, 1.0]]]}, verbose=0)
eri = mol.intor('int2e')              # orbitals s, px, py, pz
assert abs(eri[0, 1, 0, 1] - G1q/3) < 1e-9 and abs(eri[0, 0, 1, 1] - F0q) < 1e-9

# --- one-electron operators on (s,px,py,pz) x spin, then two-electron space
sig = [np.array(m, complex)/2 for m in ([[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]])]
lop = np.zeros((3, 4, 4), complex)
for k in range(3):
    for i in range(3):
        for j in range(3):
            lop[k, i+1, j+1] = -1j * int(sp.LeviCivita(k, i, j))
l1 = [np.kron(lop[k], np.eye(2)) for k in range(3)]
s1 = [np.kron(np.eye(4), sig[k]) for k in range(3)]
orb_p = {1: np.array([0, -1, -1j, 0])/r2, 0: np.array([0, 0, 0, 1+0j]),
         -1: np.array([0, 1, -1j, 0])/r2}
orb_s = np.array([1+0j, 0, 0, 0])
h = sp.Rational(1, 2)
spin = {h: np.array([1., 0]), -h: np.array([0, 1.])}
labels = [(ms, m, mp) for ms in (h, -h) for m in (1, 0, -1) for mp in (h, -h)]
def det(ms, m, mp):
    u, v = np.kron(orb_s, spin[ms]), np.kron(orb_p[m], spin[mp])
    return (np.kron(u, v) - np.kron(v, u)) / r2
B = np.array([det(*x) for x in labels]).T
proj = lambda O: B.conj().T @ O @ B
two = lambda o: proj(np.kron(o, np.eye(8)) + np.kron(np.eye(8), o))
V = proj(np.einsum('prqs,ac,bd->paqbrcsd', eri, np.eye(2), np.eye(2)).reshape(64, 64))
L = [two(o) for o in l1]; S = [two(o) for o in s1]
SO = two(sum(l1[k] @ s1[k] for k in range(3)))
J2 = sum((L[k]+S[k]) @ (L[k]+S[k]) for k in range(3))
Psing = np.eye(12) - sum(S[k] @ S[k] for k in range(3))/2
Ptrip = np.eye(12) - Psing
assert np.allclose(V, F0q*np.eye(12) + G1q/3*(Psing - Ptrip), atol=1e-9)
X = (V - eri[0, 0, 1, 1]*np.eye(12)) / eri[0, 1, 0, 1]   # exchange per unit K

# --- J=1, M=1 states from Clebsch-Gordan coefficients
cg = lambda *q: float(CG(*q).doit())
ls = lambda St: np.array([cg(h, ms, h, mp, St, ms+mp)*cg(1, m, St, ms+mp, 1, 1)
                          if abs(ms+mp) <= St else 0.0 for ms, m, mp in labels])
jj = lambda j: np.array([cg(1, m, h, mp, j, m+mp)*cg(h, ms, j, m+mp, 1, 1)
                         if abs(m+mp) <= j else 0.0 for ms, m, mp in labels])
T, Sg = ls(1), ls(0)
ULS = np.array([T, Sg]).T; UJJ = np.array([jj(h), jj(3*h)]).T
assert np.allclose(ULS.T @ SO @ ULS, [[-.5, -1/r2], [-1/r2, 0]])
assert np.allclose(ULS.T @ X @ ULS, [[-1, 0], [0, 1]])
assert np.allclose(UJJ.T @ SO @ UJJ, [[-1, 0], [0, .5]])
assert np.allclose(UJJ.T @ X @ UJJ, [[-1/3, 2*r2/3], [2*r2/3, 1/3]])
c0, s0 = np.sqrt(2/3), np.sqrt(1/3)
assert np.allclose(ULS.T @ UJJ, [[c0, -s0], [s0, c0]])
th0 = np.arctan(1/r2)

def brute(K, z, lam=1.0):
    """Levels E0,E-,E2,E+, signed angle and g factors from the 12x12 matrix."""
    off = Psing @ SO @ Ptrip + Ptrip @ SO @ Psing
    w, U = np.linalg.eigh(K*X + z*(SO - (1-lam)*off))
    Jexp = np.real(np.einsum('ik,ij,jk->k', U.conj(), J2, U))
    assert np.allclose(Jexp, [0]+[2]*3+[6]*5+[2]*3, atol=1e-8)   # level order
    lo = U[:, 1:4] @ (U[:, 1:4].conj().T @ T); lo /= np.linalg.norm(lo)
    hi = U[:, 9:] @ (U[:, 9:].conj().T @ Sg); hi /= np.linalg.norm(hi)
    g = [np.real(v.conj() @ (L[2]+2*S[2]) @ v) for v in (lo, hi)]
    return (w[0], w[1], w[4], w[9]), np.arctan2((Sg @ lo).real, (T @ lo).real), g

def formula(K, z):
    R = np.sqrt((K+z/4)**2 + z*z/2)
    return (-K-z, -z/4-R, -K+z/2, -z/4+R), 0.5*np.arctan2(2*r2*z, 4*K+z)
sides = lambda E: ((E[2]-E[1])*(E[3]-E[2]), 2*(E[1]-E[0])*(E[3]-E[0]))

for x in np.logspace(-2, 2, 21):
    E, th, g = brute(1.0, x); Ef, tf = formula(1.0, x); sc = 1 + x
    assert np.allclose(E, Ef, rtol=0, atol=1e-11*sc) and abs(th-tf) < 1e-10
    assert np.allclose(sides(E), 2*x, rtol=0, atol=1e-10*sc*sc)
    assert abs(np.tan(2*(th0-th)) - 8*r2/(9*x+4)) < 1e-9
    assert np.allclose(g, [1+np.cos(tf)**2/2, 1+np.sin(tf)**2/2], atol=1e-10)
    assert abs(1.5*(E[3]+E[1]-E[2]-E[0]) - 3) < 1e-10*sc
    assert abs(((2*E[0]+E[2])/3-E[1])/(E[3]-E[1]) - np.sin(th)**2) < 1e-10
    r = (E[2]-E[1])/(E[1]-E[0])
    assert abs((r*E[2]-2*E[0])/(r-2) - E[3]) < 1e-8*sc
# symbolic: characteristic polynomial at E0 and E2, any sign of zeta
Ks, zs, lm, xs = sp.symbols('K z lam x', real=True)
M = sp.Matrix([[-Ks-zs/2, -lm*zs/sp.sqrt(2)], [-lm*zs/sp.sqrt(2), Ks]])
p = (xs*sp.eye(2) - M).det()
assert sp.expand(p.subs(xs, -Ks+zs/2) + 2*p.subs(xs, -Ks-zs) - 3*zs**2*(1-lm**2)/2) == 0
# limits: expansion parameter 0.02, so next-order terms are below 2 per cent
e = 0.02
E, th, _ = brute(1.0, e)
assert abs((E[1]+1+e/2+e*e/4)/(e**3/16) - 1) < 0.02 and abs(th/(e/(2*r2)) - 1) < 0.02
assert abs(((E[2]-E[1])/(E[1]-E[0])/2 - 1)/(0.75*e) - 1) < 0.02
E, th, _ = brute(e, 1.0)
assert abs((E[1]+1+e/3+16*e*e/27)/(64*e**3/243) - 1) < 0.02
assert abs((th0-th)/(4*r2*e/9) - 1) < 0.02
assert abs((E[1]-E[0])/(2*e/3) - 1) < 0.02 and abs((E[3]-E[2])/(4*e/3) - 1) < 0.02

# --- output
print(f"Gaussian test: exponents a={a}, b={b} bohr^-2")
print(f"F0 = {F0q:.8f} Eh, G1 = {G1q:.8f} Eh (quadrature)")
print(f"G1/3 = {G1q/3:.8f} Eh, (s px|s px) = {eri[0,1,0,1]:.8f} Eh")
G1, z, w0, lam = 0.085, 0.0052, 0.137, 0.8
K = G1/3
E, th, g = brute(K, z)
print(f"1 Eh = {CM:.2f} cm^-1")
print(f"inputs: G1={G1} Eh, zeta={z} Eh, 3P0-1S0={w0} Eh, lambda={lam}")
print(f"K = {K:.6f} Eh, zeta/K = {z/K:.5f}")
print(f"H11={-K-z/2:.6f}, H22={K:.6f}, H12={-z/r2:.6f} Eh")
print(f"K+zeta/4 = {K+z/4:.6f} Eh, root = {(E[3]-E[1])/2:.6f} Eh")
for n, v in zip(("E0", "E-", "E2", "E+"), E):
    print(f"{n} = {v:.6f} Eh; above E0: {v-E[0]:.6f} Eh = {(v-E[0])*CM:.1f} cm^-1")
print(f"E2-E- = {E[2]-E[1]:.6f} Eh, E+-E2 = {E[3]-E[2]:.6f} Eh")
print(f"tan2theta = {np.tan(2*th):.5f}, theta = {th:.5f} rad = {np.degrees(th):.3f} deg")
print(f"sin = {np.sin(th):.5f}, cos = {np.cos(th):.5f}, sin^2 = {np.sin(th)**2:.6f}")
print(f"LS estimate theta = {np.degrees(z/(2*r2*K)):.3f} deg")
print(f"shift of 3P1: exact {(2*E[0]+E[2])/3-E[1]:.4e} Eh")
print(f"  zeta^2/4K = {z*z/4/K:.4e}, zeta^3/16K^2 = {z**3/16/K**2:.4e} Eh")
lh, rh = sides(E)
print(f"Houston: left {lh:.6e}, right {rh:.6e}, 2K zeta {2*K*z:.6e} Eh^2")
r = (E[2]-E[1])/(E[1]-E[0])
print(f"r = {r:.5f}, LS estimate {2*(1+0.75*z/K):.5f}")
print(f"E+ from triplet levels = {(r*E[2]-2*E[0])/(r-2):.6f} Eh")
print(f"g- = {g[0]:.5f}, g+ = {g[1]:.5f}")
wm, wp = w0+E[1]-E[0], w0+E[3]-E[0]
print(f"omega- = {wm:.6f} Eh, omega+ = {wp:.6f} Eh, cube ratio {(wm/wp)**3:.5f}")
print(f"tan^2 theta = {np.tan(th)**2:.4e}, rate ratio = {np.tan(th)**2*(wm/wp)**3:.4e}")
El, tl, _ = brute(K, z, lam); lh, rh = sides(El)
assert abs((rh-lh) - 1.5*z*z*(1-lam**2)) < 1e-14
assert abs(np.tan(2*tl) - 2*r2*lam*z/(4*K+z)) < 1e-10
print(f"lambda case: E- = {El[1]:.6f}, E+ = {El[3]:.6f} Eh")
print(f"  theta = {np.degrees(tl):.3f} deg, tan^2 = {np.tan(tl)**2:.4e}")
print(f"  left {lh:.5e}, right {rh:.5e}, defect {rh-lh:.5e} Eh^2")
print(f"  left/right*2 = {2*lh/rh:.4f}, r = {(El[2]-El[1])/(El[1]-El[0]):.4f}")
print(f"jj limit theta0 = {np.degrees(th0):.3f} deg")
print("zeta/K  theta(deg) sin^2  g-  g+  (E--E0),(E2-E0) over (E+-E0)")
for x in (0.01, 0.1, 0.5, 1, 2, 5, 10, 100):
    E, th, g = brute(1.0, x); W = E[3]-E[0]
    print(f"{x:6.2f} {np.degrees(th):7.3f} {np.sin(th)**2:.4f} {g[0]:.4f} {g[1]:.4f}"
          f" {(E[1]-E[0])/W:.4f} {(E[2]-E[0])/W:.4f}")
print("ALL CHECKS PASSED")
```

It prints:

```
Gaussian test: exponents a=0.5, b=0.3 bohr^-2
F0 = 0.54703240 Eh, G1 = 0.24292557 Eh (quadrature)
G1/3 = 0.08097519 Eh, (s px|s px) = 0.08097519 Eh
1 Eh = 219474.63 cm^-1
inputs: G1=0.085 Eh, zeta=0.0052 Eh, 3P0-1S0=0.137 Eh, lambda=0.8
K = 0.028333 Eh, zeta/K = 0.18353
H11=-0.030933, H22=0.028333, H12=-0.003677 Eh
K+zeta/4 = 0.029633 Eh, root = 0.029861 Eh
E0 = -0.033533 Eh; above E0: 0.000000 Eh = 0.0 cm^-1
E- = -0.031161 Eh; above E0: 0.002373 Eh = 520.8 cm^-1
E2 = -0.025733 Eh; above E0: 0.007800 Eh = 1711.9 cm^-1
E+ = 0.028561 Eh; above E0: 0.062094 Eh = 13628.0 cm^-1
E2-E- = 0.005427 Eh, E+-E2 = 0.054294 Eh
tan2theta = 0.12408, theta = 0.06173 rad = 3.537 deg
sin = 0.06169, cos = 0.99810, sin^2 = 0.003805
LS estimate theta = 3.718 deg
shift of 3P1: exact 2.2725e-04 Eh
  zeta^2/4K = 2.3859e-04, zeta^3/16K^2 = 1.0947e-05 Eh
Houston: left 2.946667e-04, right 2.946667e-04, 2K zeta 2.946667e-04 Eh^2
r = 2.28733, LS estimate 2.27529
E+ from triplet levels = 0.028561 Eh
g- = 1.49810, g+ = 1.00190
omega- = 0.139373 Eh, omega+ = 0.199094 Eh, cube ratio 0.34305
tan^2 theta = 3.8197e-03, rate ratio = 1.3104e-03
lambda case: E- = -0.031079, E+ = 0.028479 Eh
  theta = 2.834 deg, tan^2 = 2.4513e-03
  left 2.89799e-04, right 3.04401e-04, defect 1.46016e-05 Eh^2
  left/right*2 = 1.9041, r = 2.1780
jj limit theta0 = 35.264 deg
zeta/K  theta(deg) sin^2  g-  g+  (E--E0),(E2-E0) over (E+-E0)
  0.01   0.202 0.0000 1.5000 1.0000 0.0025 0.0075
  0.10   1.973 0.0012 1.4994 1.0006 0.0226 0.0713
  0.50   8.723 0.0230 1.4885 1.0115 0.0766 0.2936
  1.00  14.748 0.0648 1.4676 1.0324 0.0985 0.4708
  2.00  21.657 0.1362 1.4319 1.0681 0.0961 0.6577
  5.00  28.764 0.2316 1.3842 1.1158 0.0625 0.8389
 10.00  31.833 0.2782 1.3609 1.1391 0.0372 0.9152
100.00  34.906 0.3274 1.3363 1.1637 0.0044 0.9912
ALL CHECKS PASSED
```
